# Temperature rise of a strip heater on silica: a program that tests the result

```python
"""Temperature rise of a thin strip heater on an oxide layer above a heat sink.

Result under test: straight-down flow gives T1 = P t/(k w L), an upper bound;
with lateral spreading the hottest point of a uniformly heated strip is
  Tc = T1 * G(w/2),  G(d) = 1 - (8/pi^2) sum_{n odd} exp(-n pi d/(2t))/n^2 < 1.
P power, w width, L length, t oxide thickness, k oxide conductivity.
The oxide top is adiabatic, its bottom is at zero rise. SI units inside.
Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.linalg import solve_toeplitz
from scipy.sparse.linalg import spsolve
from scipy.special import ellipk

um = 1e-6
P, w, L, t, k = 10e-3, 2*um, 100*um, 2*um, 1.4
q = P/(w*L)
T1 = q*t/k
odd = np.arange(1, 20002, 2)


def G(d_over_t):
    """One-sided spreading function, distance in units of t."""
    return 1 - 8/np.pi**2*np.sum(np.exp(-odd*np.pi*d_over_t/2)/odd**2)


def mean_fraction(r):
    """Width-averaged rise over T1 for r = w/t."""
    s = np.sum((1 - np.exp(-odd*np.pi*r/2))/odd**3)
    return 1 - 16/(np.pi**3*r)*s


def rule45(r):
    """Rise over T1 when the heat path widens at 45 degrees."""
    return r/2*np.log(1 + 2/r)


def finite_volume(r, cover=0.0, n=40):
    """Rise/T1 in the heater plane, half domain, n cells per thickness t."""
    half, m = round(r*n/2), round(cover*n)
    nx, nz = half + 6*n, n + m
    dx, dz, vz = 2*np.ones(nx), 2*np.ones(nz), np.ones(nz)
    dx[0] = dx[-1] = dz[0] = 1
    vz[0] = 0.5
    Kx = sparse.diags([-np.ones(nx-1), dx, -np.ones(nx-1)], [-1, 0, 1])
    Kz = sparse.diags([-np.ones(nz-1), dz, -np.ones(nz-1)], [-1, 0, 1])
    A = sparse.kron(Kx, sparse.diags(vz)) + sparse.kron(sparse.eye(nx), Kz)
    b = np.zeros((nx, nz))
    b[:half, m] = 1/n
    return spsolve(A.tocsc(), b.ravel()).reshape(nx, nz)[:, m], half


def centre_value(profile):
    """Even extrapolation of cell-centred values to x = 0."""
    return (9*profile[0] - profile[1])/8


# Integrals of the line-source solution against the series
def logcoth(u):
    return -np.log(np.tanh(u))


full = quad(logcoth, 0, 1)[0] + quad(logcoth, 1, 18)[0]
assert abs(full - np.pi**2/8) < 1e-7
for d in (0.25, 0.5, 2.0):
    direct = 8/np.pi**2*quad(logcoth, 0, np.pi*d/4)[0]
    assert abs(direct - G(d)) < 1e-6

# Conduction equation solved on a grid against the formulas
for r in (0.5, 1.0, 4.0, 8.0):
    prof, half = finite_volume(r)
    edge = (prof[half-1] + prof[half])/2
    assert np.argmax(prof) == 0 and prof[0] < 1
    # tolerances cover the grid error near the heater edge
    assert abs(centre_value(prof) - G(r/2)) < 4e-3
    assert abs(edge - G(r)/2) < 6e-3
    assert abs(prof[:half].mean() - mean_fraction(r)) < 4e-3
    # integral of the rise over the whole surface equals T1*w
    assert abs(2*prof.sum()/40 - r) < 1e-3*r
    if r == 1.0:
        fv_centre = centre_value(prof)*T1
    if r == 8.0:
        assert centre_value(prof) > 0.99
r = w/t
Tc, Te, Tm = T1*G(r/2), T1*G(r)/2, T1*mean_fraction(r)

# 45-degree rule: its integral, and its closeness to the mean
for s in (0.5, 1.0, 4.0):
    direct = quad(lambda z: s/(s + 2*z), 0, 1)[0]
    assert abs(direct - rule45(s)) < 1e-9
    assert abs(rule45(s)/mean_fraction(s) - 1) < 0.10

# Isothermal heater: solve for the flux, check by conformal mapping
ncell = 200
g = np.array([G((m + 0.5)*r/ncell) for m in range(ncell)])
flux = solve_toeplitz(np.r_[g[0], np.diff(g)/2], np.ones(ncell))
iso = 1/flux.mean()
mod2 = np.tanh(np.pi*r/4)**2
assert abs(iso/(r*ellipk(1 - mod2)/(2*ellipk(mod2))) - 1) < 5e-3
Tiso = iso*T1
assert Tiso < Tm < Tc < T1


# Three dimensions: rectangle potentials and alternating images
def corner(a, b, h):
    """Integral of 1/distance over [0,a]x[0,b], seen from height h at 0."""
    R = np.sqrt(a*a + b*b + h*h)
    return (a*np.log((b + R)/np.sqrt(a*a + h*h))
            + b*np.log((a + R)/np.sqrt(b*b + h*h))
            - h*np.arctan2(a*b, h*R))


num = dblquad(lambda y, x: 1/np.sqrt(x*x + y*y + 4), 0, 1, 0, 3)[0]
assert abs(num - corner(1.0, 3.0, 2.0)) < 1e-7


def rise3d(y):
    """Rise on the heater's long axis at distance y from its middle."""
    y = np.atleast_1d(y)[:, None]
    n = np.arange(0, 3001)
    wt = 2.0*(-1.0)**n
    wt[0], wt[-1] = 1.0, wt[-1]/2
    h = 2*n*t
    I = 2*(corner(w/2, L/2 + y, h) + corner(w/2, L/2 - y, h))
    return q/(2*np.pi*k)*(I*wt).sum(axis=1)


T3c = rise3d(0.0)[0]
T3end = rise3d(L/2*(1 - 1e-9))[0]
assert abs(T3c/Tc - 1) < 1e-4
assert abs(T3end/Tc - 0.5) < 1e-3
xg, wg = np.polynomial.legendre.leggauss(80)
T3mean = np.sum(wg*rise3d((xg + 1)*L/4))/2
assert T3mean < Tc

# Silicon below, flux confined to the heater footprint (high estimate)
k_si = 140.0
T_si = q/(2*np.pi*k_si)*4*corner(w/2, L/2, 0.0)
# Interfaces, flux not spread (high estimate)
R_int = 1e-8
T_int = q*R_int
assert T_si + T_int < T1 - Tc

# Silica conductivity k*(1 + beta*T)
beta = 1e-3


def kirchhoff(theta):
    return (np.sqrt(1 + 2*beta*theta) - 1)/beta


sol = solve_ivp(lambda z, T: T1/(1 + beta*T), (0, 1), [0.0],
                rtol=1e-9, atol=1e-9)
assert abs(sol.y[0, -1] - kirchhoff(T1)) < 1e-5
T_beta = kirchhoff(Tc)

# Heat leaving along the heater film into cold end contacts
k_m, d_m = 20.0, 0.1*um
g_len = (P/L)/Tc
heal = np.sqrt(k_m*d_m*w/g_len)
end_loss = 2*heal/L*np.tanh(L/(2*heal))
nf = 4000
hf = L/nf
c = (heal/hf)**2
F = sparse.diags([-c*np.ones(nf-2), (1 + 2*c)*np.ones(nf-1),
                  -c*np.ones(nf-2)], [-1, 0, 1]).tocsc()
fin_mean = spsolve(F, np.ones(nf-1)).sum()/nf
assert abs((1 - fin_mean) - end_loss) < 1e-4

# Air conduction and radiation from the warm surface
k_air, T0 = 0.026, 300.0
w_warm = T1*w/Tc
G_air = w_warm*L*2*np.pi*k_air/(4*corner(w_warm/2, L/2, 0.0))
P_air = G_air*Tc
P_rad = 4*constants.Stefan_Boltzmann*T0**3*T1*w*L
assert P_air < 0.02*P and P_rad < 1e-3*P

# Silica cover above the heater
cover = 1*um
Tcover = T1*centre_value(finite_volume(r, cover/t)[0])
assert Tcover < Tc

print(f"heater width w = {w/um:.1f} um")
print(f"heater length L = {L/um:.0f} um")
print(f"oxide thickness t = {t/um:.1f} um")
print(f"power P = {P*1e3:.1f} mW")
print(f"silica conductivity k = {k:.2f} W/(m K)")
print(f"heater flux q = {q:.2e} W/m^2")
print(f"1D upper bound T1 = {T1:.1f} K")
print(f"1D thermal resistance = {T1/(P*1e3):.2f} K/mW")
print(f"spreading factor G(w/2) = {G(r/2):.4f}")
for n in (1, 3, 5):
    print(f"series term n={n}: {np.exp(-n*np.pi*r/4)/n**2:.5f}")
print(f"centre rise Tc = {Tc:.1f} K")
print(f"centre thermal resistance = {Tc/(P*1e3):.2f} K/mW")
print(f"centre rise, finite-volume grid = {fv_centre:.1f} K")
print(f"centre rise, 3D image sum = {T3c:.1f} K")
print(f"edge rise = {Te:.1f} K")
print(f"width-averaged rise Tm = {Tm:.1f} K")
print(f"isothermal-heater rise = {Tiso:.1f} K")
print(f"45-degree rule = {T1*rule45(r):.1f} K")
for s in (0.5, 1.0, 4.0):
    print(f"w/t={s}: centre/T1 {G(s/2):.3f}, mean/T1 "
          f"{mean_fraction(s):.3f}, 45-deg/T1 {rule45(s):.3f}")
print(f"w/t=8: centre/T1 = {G(4.0):.4f}")
print(f"rise at heater end, on axis = {T3end:.1f} K")
print(f"axis rise averaged over length = {T3mean:.1f} K")
print(f"silicon conductivity = {k_si:.0f} W/(m K)")
print(f"silicon heating, high estimate = {T_si:.2f} K")
print(f"interface resistance = {R_int:.0e} m^2 K/W")
print(f"interface rise, high estimate = {T_int:.2f} K")
print(f"spreading reduction T1-Tc = {T1-Tc:.1f} K")
print(f"silica conductivity slope beta = {beta:.0e} 1/K")
print(f"centre rise with k(T) = {T_beta:.1f} K")
print(f"heater film: {k_m:.0f} W/(m K), {d_m/um:.1f} um thick")
print(f"healing length along heater = {heal/um:.2f} um")
print(f"mean reduction by cold contacts = {100*end_loss:.1f} %")
print(f"air conductivity = {k_air:.3f} W/(m K)")
print(f"equivalent warm width = {w_warm/um:.2f} um")
print(f"air loss if surface beside strip insulates = {P_air*1e3:.3f} mW")
print(f"surroundings temperature = {T0:.0f} K")
print(f"heat radiated (black surface, linearised law) = {P_rad*1e3:.1e} mW")
print(f"silica cover thickness = {cover/um:.1f} um")
print(f"centre rise with silica cover = {Tcover:.1f} K")
print("done: every assertion held")
```

It prints:

```
heater width w = 2.0 um
heater length L = 100 um
oxide thickness t = 2.0 um
power P = 10.0 mW
silica conductivity k = 1.40 W/(m K)
heater flux q = 5.00e+07 W/m^2
1D upper bound T1 = 71.4 K
1D thermal resistance = 7.14 K/mW
spreading factor G(w/2) = 0.6212
series term n=1: 0.45594
series term n=3: 0.01053
series term n=5: 0.00079
centre rise Tc = 44.4 K
centre thermal resistance = 4.44 K/mW
centre rise, finite-volume grid = 44.4 K
centre rise, 3D image sum = 44.4 K
edge rise = 29.7 K
width-averaged rise Tm = 40.3 K
isothermal-heater rise = 38.1 K
45-degree rule = 39.2 K
w/t=0.5: centre/T1 0.419, mean/T1 0.389, 45-deg/T1 0.402
w/t=1.0: centre/T1 0.621, mean/T1 0.565, 45-deg/T1 0.549
w/t=4.0: centre/T1 0.965, mean/T1 0.865, 45-deg/T1 0.811
w/t=8: centre/T1 = 0.9985
rise at heater end, on axis = 22.2 K
axis rise averaged over length = 44.0 K
silicon conductivity = 140 W/(m K)
silicon heating, high estimate = 1.27 K
interface resistance = 1e-08 m^2 K/W
interface rise, high estimate = 0.50 K
spreading reduction T1-Tc = 27.1 K
silica conductivity slope beta = 1e-03 1/K
centre rise with k(T) = 43.4 K
heater film: 20 W/(m K), 0.1 um thick
healing length along heater = 1.33 um
mean reduction by cold contacts = 2.7 %
air conductivity = 0.026 W/(m K)
equivalent warm width = 3.22 um
air loss if surface beside strip insulates = 0.071 mW
surroundings temperature = 300 K
heat radiated (black surface, linearised law) = 8.7e-05 mW
silica cover thickness = 1.0 um
centre rise with silica cover = 32.6 K
done: every assertion held
```
